# Correcting a Beam Width Measured with a Scanned Slit Detector: a numerical check

```python
"""
Result under test: a slit of width w scanned across a beam gives a curve whose
variance is the beam variance plus w^2/12, for any beam of finite variance.
Symbols: x = ion position, s = slit centre, w = slit width (all mm);
beam(x) = current per length (uA/mm); readings are slit currents (uA).
The true rms width is recovered as sqrt(measured variance - w^2/12).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

total_current = 1000.0                    # uA
fractions = np.array([0.8, 0.2])
centres = np.array([-1.0, 4.0])           # mm
sigmas = np.array([3.5, 5.0])             # mm
w = 6.0                                   # mm
step = 3.0                                # mm


def beam(x):
    x = np.asarray(x, dtype=float)[..., None]
    parts = np.exp(-0.5 * ((x - centres) / sigmas) ** 2)
    return total_current * (parts * fractions / sigmas).sum(-1) / np.sqrt(2 * np.pi)


leg_x, leg_w = np.polynomial.legendre.leggauss(30)


def slit_current(s, opening=w):
    x = np.asarray(s)[..., None] + 0.5 * opening * leg_x
    return 0.5 * opening * (beam(x) @ leg_w)


def moments(s, signal):
    area = signal.sum()
    mean = (s * signal).sum() / area
    return area, mean, ((s - mean) ** 2 * signal).sum() / area


# Theorem for three beam shapes, by nested adaptive quadrature
def collected(profile, lo, hi, s, width):
    a, b = max(lo, s - width / 2), min(hi, s + width / 2)
    return quad(profile, a, b)[0] if b > a else 0.0


def integral_moments(function, breaks):
    m = [sum(quad(lambda t: t ** n * function(t), a, b, limit=200)[0]
             for a, b in zip(breaks[:-1], breaks[1:])) for n in range(3)]
    return m[0], m[1] / m[0], m[2] / m[0] - (m[1] / m[0]) ** 2


top_hat_width = 12.0
shapes = {
    "two-Gaussian": (lambda x: float(beam(x)), -60.0, 60.0),
    "one-sided exponential": (lambda x: 100 * np.exp(-x / 3.0), 0.0, 120.0),
    "top-hat": (lambda x: 50.0, -top_hat_width / 2, top_hat_width / 2),
}
added = {}
for name, (profile, lo, hi) in shapes.items():
    area0, mean0, var0 = integral_moments(profile, [lo, 0.5 * (lo + hi), hi])
    for width in (6.0, 10.0):
        breaks = sorted({lo - width / 2, lo + width / 2, 0.5 * (lo + hi),
                         hi - width / 2, hi + width / 2})
        area1, mean1, var1 = integral_moments(
            lambda s: collected(profile, lo, hi, s, width), breaks)
        assert abs(area1 / (width * area0) - 1) < 1e-6
        assert abs(mean1 - mean0) < 1e-5
        assert abs(var1 - var0 - width ** 2 / 12) < 1e-4
        added[name, width] = var1 - var0

# Half-maximum width of the scanned top-hat does not follow the rule
profile, lo, hi = shapes["top-hat"]
half_widths = []
for width in (6.0, 10.0):
    half = 0.5 * collected(profile, lo, hi, 0.0, width)
    edge = brentq(lambda s: collected(profile, lo, hi, s, width) - half, 0, 12)
    half_widths.append(2 * edge)
assert np.allclose(half_widths, top_hat_width, atol=1e-6)

# True beam and ideal scan on a fine grid
fine = np.arange(-80, 80.01, 0.25)
_, true_mean, true_var = moments(fine, beam(fine))
true_rms = np.sqrt(true_var)
mixture_mean = fractions @ centres
mixture_var = fractions @ (sigmas ** 2 + centres ** 2) - mixture_mean ** 2
assert abs(true_var - mixture_var) < 1e-6
ideal_var = moments(fine, slit_current(fine))[2]


# Effect of the step: largest error among eight starting positions of the scan
def worst_step_error(h):
    errors = []
    for start in np.linspace(0, h, 9)[:-1]:
        s = np.arange(-90, 90, h) + start
        errors.append(abs(moments(s, slit_current(s))[2] - ideal_var))
    return max(errors)


fine_step_error, coarse_step_error = worst_step_error(step), worst_step_error(12.0)
assert fine_step_error < 1e-4 and coarse_step_error > 0.5

# Simulated measurement
offset, noise, resolution = 3.0, 0.1, 0.1         # uA
positions = np.arange(-39, 39.1, step)
inner = np.abs(positions) < 28
clean = slit_current(positions)
rng = np.random.default_rng(12)


def measure():
    raw = clean + offset + rng.normal(0, noise, positions.size)
    return np.round(raw / resolution) * resolution


def analyse(readings, subtract=True):
    base = readings[~inner].mean() if subtract else 0.0
    return (base,) + moments(positions[inner], readings[inner] - base)


readings = measure()
baseline, reading_sum, scan_mean, scan_var = analyse(readings)
net = readings[inner] - baseline
sum_first = (positions[inner] * net).sum()
sum_second = (positions[inner] ** 2 * net).sum()
recovered = np.sqrt(scan_var - w ** 2 / 12)
current_found = step * reading_sum / w
reading_noise = np.sqrt(noise ** 2 + resolution ** 2 / 12)
q = (positions[inner] - scan_mean) ** 2 - scan_var
var_error = reading_noise / reading_sum * np.sqrt(
    (q ** 2).sum() + q.sum() ** 2 / (~inner).sum())
rms_error = var_error / (2 * recovered)
assert abs(recovered - true_rms) < 4 * rms_error
assert abs(current_found / total_current - 1) < 0.005

repeats = 4000
many = np.array([np.sqrt(analyse(measure())[3] - w ** 2 / 12)
                 for _ in range(repeats)])
assert abs(many.std() / rms_error - 1) < 0.08
assert abs(many.mean() - true_rms) < 5 * many.std() / np.sqrt(repeats)


# Neglected effects, as shifts of the recovered rms width
def shift(variance):
    return np.sqrt(variance - w ** 2 / 12) - true_rms


offset_shift = shift(analyse(clean + offset, subtract=False)[3])

moving = sum(0.5 * weight * slit_current(fine + 0.5 * step * node)
             for node, weight in zip(leg_x, leg_w))
moving_var = moments(fine, moving)[2]
assert abs(moving_var - ideal_var - step ** 2 / 12) < 1e-6

tilt, height_rms = np.radians(1.0), 10.0          # rad, mm
her_x, her_w = np.polynomial.hermite_e.hermegauss(20)
tilted = sum(weight * slit_current(fine + height_rms * node * np.tan(tilt),
                                   w / np.cos(tilt))
             for node, weight in zip(her_x, her_w))
tilted_var = moments(fine, tilted)[2]
tilt_rule = (height_rms * np.tan(tilt)) ** 2 + w ** 2 / 12 * np.tan(tilt) ** 2
assert abs(tilted_var - ideal_var - tilt_rule) < 1e-6

width_error = 0.05                                # mm
width_shift = shift(moments(fine, slit_current(fine, w + width_error))[2])

# Thick jaws: an ion must clear the slit at both faces; slope grows with x
jaw, divergence = 2.0, np.radians(0.5)            # mm, rad rms
slope = divergence * fine / true_rms
front, back = fine - jaw * slope / 2, fine + jaw * slope / 2
lower = np.maximum(front, back) - w / 2
upper = np.minimum(front, back) + w / 2
k0, k1, k2 = [(beam(fine) * (upper ** n - lower ** n) / n).sum() for n in (1, 2, 3)]
jaw_shift = shift(k2 / k0 - (k1 / k0) ** 2)

gain_drift = 0.02
gain = 1 + gain_drift * fine / (positions[-1] - positions[0])
gain_shift = shift(moments(fine, gain * slit_current(fine))[2])

dwell = 0.01                                      # s
shot_noise = 1e6 * np.sqrt(const.e * clean.max() * 1e-6 / dwell)

distance = 20.0                                   # mm, slit to wafer
divergence_growth = distance * divergence

# Space charge of a bare round beam of radius 2 rms widths
energy_kev, mass = 50.0, 11.009 * const.atomic_mass
speed = np.sqrt(2 * energy_kev * 1e3 * const.e / mass)
radius = 2 * true_rms * 1e-3
field = total_current * 1e-6 / (2 * np.pi * const.epsilon_0 * radius * speed)
charge_growth = field * (distance * 1e-3) ** 2 / (4 * energy_kev * 1e3)
path = solve_ivp(lambda t, y: [y[1], const.e / mass * field / (1 + y[0] / radius)],
                 (0, distance * 1e-3 / speed), [0.0, 0.0], rtol=1e-9, atol=1e-13)
assert abs(path.y[0, -1] / charge_growth - 1) < 0.01

print(f"Input: total current {total_current:.0f} uA, slit {w:.1f} mm, step {step:.1f} mm")
for f, c, sg in zip(fractions, centres, sigmas):
    print(f"Beam part: fraction {f:.1f}, centre {c:.1f} mm, rms {sg:.1f} mm")
print(f"Input: offset {offset:.1f}, noise {noise:.1f}, resolution {resolution:.1f} uA")
for (name, width), value in added.items():
    print(f"Added variance, {name}, w = {width:.0f} mm: {value:.4f} mm^2")
print(f"Rule w^2/12 for 6 and 10 mm: {36 / 12:.4f}, {100 / 12:.4f} mm^2")
print(f"Top-hat FWHM, slit 6 and 10 mm: {half_widths[0]:.3f}, {half_widths[1]:.3f} mm")
print(f"True mean {true_mean + 0.0:.3f} mm, variance {true_var:.3f} mm^2, rms {true_rms:.3f} mm")
print(f"Ideal scan: variance {ideal_var:.3f} mm^2, rms {np.sqrt(ideal_var):.3f} mm")
print(f"Largest variance error found, step 3 mm: {fine_step_error:.1e} mm^2")
print(f"Largest variance error found, step 12 mm: {coarse_step_error:.1f} mm^2")
print("Readings, position (mm): current (uA)")
for i in range(0, positions.size, 5):
    print("  " + "  ".join(f"{p:.0f}: {r:.1f}" for p, r in
                           zip(positions[i:i + 5], readings[i:i + 5])))
print(f"Readings for baseline {(~inner).sum()}, for moments {inner.sum()}")
print(f"Baseline {baseline:.4f} uA")
print(f"Sum of net readings {reading_sum:.2f} uA")
print(f"Sum of s*I {sum_first:.1f} uA mm, of s^2*I {sum_second:.0f} uA mm^2")
print(f"Scan mean {scan_mean:.4f} mm, variance {scan_var:.3f} mm^2")
print(f"Uncorrected rms {np.sqrt(scan_var):.3f} mm")
print(f"Corrected variance {scan_var - w ** 2 / 12:.3f} mm^2")
print(f"Recovered rms {recovered:.3f} mm, estimated error from reading noise {rms_error:.3f} mm")
print(f"Noise per reading {reading_noise:.3f} uA, variance error {var_error:.3f} mm^2")
print(f"Recovered total current {current_found:.1f} uA")
print(f"{repeats} scans: mean rms {many.mean():.4f} mm, scatter {many.std():.4f} mm")
print("Shifts of the recovered rms width if neglected:")
print(f"  offset left in: {offset_shift:.3f} mm")
print(f"  slit moving {step:.0f} mm per reading: {shift(moving_var):.3f} mm")
print(f"  tilt {np.degrees(tilt):.1f} deg, height uncorrelated with position, beam height rms {height_rms:.0f} mm: {shift(tilted_var):.4f} mm")
print(f"  slit wider by {width_error:.2f} mm: {width_shift:.4f} mm")
print(f"  jaws {jaw:.0f} mm thick, divergence {np.degrees(divergence):.1f} deg rms, slope proportional to position at middle of jaws: {jaw_shift:.4f} mm")
print(f"  gain rising by {100 * gain_drift:.0f} % over the scan: {gain_shift:.4f} mm")
print(f"Shot noise at peak, {1e3 * dwell:.0f} ms dwell: {shot_noise:.1e} uA")
print(f"Slit to wafer {distance:.0f} mm: rms growth by divergence, slope proportional to position, {divergence_growth:.3f} mm")
print(f"Boron ion {energy_kev:.0f} keV: speed {speed:.3e} m/s")
print(f"Bare beam radius {1e3 * radius:.2f} mm, edge field {field:.0f} V/m")
print(f"Edge growth by space charge to wafer {1e3 * charge_growth:.4f} mm")
print("ALL CHECKS PASSED")
```

It prints:

```
Input: total current 1000 uA, slit 6.0 mm, step 3.0 mm
Beam part: fraction 0.8, centre -1.0 mm, rms 3.5 mm
Beam part: fraction 0.2, centre 4.0 mm, rms 5.0 mm
Input: offset 3.0, noise 0.1, resolution 0.1 uA
Added variance, two-Gaussian, w = 6 mm: 3.0000 mm^2
Added variance, two-Gaussian, w = 10 mm: 8.3333 mm^2
Added variance, one-sided exponential, w = 6 mm: 3.0000 mm^2
Added variance, one-sided exponential, w = 10 mm: 8.3333 mm^2
Added variance, top-hat, w = 6 mm: 3.0000 mm^2
Added variance, top-hat, w = 10 mm: 8.3333 mm^2
Rule w^2/12 for 6 and 10 mm: 3.0000, 8.3333 mm^2
Top-hat FWHM, slit 6 and 10 mm: 12.000, 12.000 mm
True mean 0.000 mm, variance 18.800 mm^2, rms 4.336 mm
Ideal scan: variance 21.800 mm^2, rms 4.669 mm
Largest variance error found, step 3 mm: 8.2e-11 mm^2
Largest variance error found, step 12 mm: 15.7 mm^2
Readings, position (mm): current (uA)
  -39: 3.0  -36: 3.1  -33: 3.1  -30: 3.1  -27: 3.2
  -24: 2.9  -21: 2.9  -18: 2.9  -15: 3.8  -12: 12.9
  -9: 68.0  -6: 236.4  -3: 469.3  0: 542.7  3: 383.5
  6: 186.8  9: 79.2  12: 33.8  15: 13.5  18: 5.8
  21: 3.6  24: 3.0  27: 3.0  30: 3.0  33: 2.9
  36: 2.9  39: 3.0
Readings for baseline 8, for moments 19
Baseline 3.0125 uA
Sum of net readings 1999.96 uA
Sum of s*I 6.0 uA mm, of s^2*I 43600 uA mm^2
Scan mean 0.0030 mm, variance 21.801 mm^2
Uncorrected rms 4.669 mm
Corrected variance 18.801 mm^2
Recovered rms 4.336 mm, estimated error from reading noise 0.013 mm
Noise per reading 0.104 uA, variance error 0.117 mm^2
Recovered total current 1000.0 uA
4000 scans: mean rms 4.3356 mm, scatter 0.0136 mm
Shifts of the recovered rms width if neglected:
  offset left in: 0.731 mm
  slit moving 3 mm per reading: 0.086 mm
  tilt 1.0 deg, height uncorrelated with position, beam height rms 10 mm: 0.0036 mm
  slit wider by 0.05 mm: 0.0058 mm
  jaws 2 mm thick, divergence 0.5 deg rms, slope proportional to position at middle of jaws: -0.0076 mm
  gain rising by 2 % over the scan: 0.0013 mm
Shot noise at peak, 10 ms dwell: 9.3e-05 uA
Slit to wafer 20 mm: rms growth by divergence, slope proportional to position, 0.175 mm
Boron ion 50 keV: speed 9.362e+05 m/s
Bare beam radius 8.67 mm, edge field 2214 V/m
Edge growth by space charge to wafer 0.0044 mm
ALL CHECKS PASSED
```
